# Surface-plasmon shift from an ultrathin coating and its thickness–permittivity degeneracy: test program

```python
"""
Result under test: a thin film (permittivity eps_f, thickness d) between a metal
(eps_m) and an ambient (eps_a) shifts the surface-plasmon index n = k/k0 by
    dn = k0 d C F,   F = (eps_f-eps_m)(eps_f-eps_a)/eps_f,
    C = (-eps_m eps_a)^(3/2) / ((eps_a-eps_m)(eps_m+eps_a)^2),
so that one lossless reading fixes only d*F(eps_f).
k is the in-plane wavevector, k0 = 2 pi/wavelength; lengths are in nm.
Time factor exp(-i omega t). H is the magnetic field, U = H'/(k0 eps_parallel).
A layer is (thickness, eps_parallel, eps_perpendicular).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def csqrt(x):
    return np.sqrt(complex(x))


def propagate(n, H, U, layers, k0):
    for d, e_par, e_perp in layers:
        q = csqrt(e_par * (n**2 / e_perp - 1))
        ch, sh = np.cosh(k0 * q * d), np.sinh(k0 * q * d)
        H, U = H * ch + U * e_par * sh / q, U * ch + H * q * sh / e_par
    return H, U


def bare_index(em, ea):
    return csqrt(em * ea / (em + ea))


def exact_index(em, ea, layers, k0, prism=None, metal_d=None):
    """Root of the full boundary-value problem (leaky mode if a prism is given)."""
    def mismatch(n):
        if prism is None:
            start, stack = csqrt(n**2 - em) / em, layers
        else:
            start = -1j * csqrt(prism - n**2) / prism
            stack = [(metal_d, em, em)] + layers
        H, U = propagate(n, 1.0, start, stack, k0)
        return (U + H * csqrt(n**2 - ea) / ea) / H
    n, h = bare_index(em, ea), 1e-6
    for _ in range(25):
        n = n - mismatch(n) * 2 * h / (mismatch(n + h) - mismatch(n - h))
    assert abs(mismatch(n)) < 1e-11
    return n


def C_factor(em, ea):
    return csqrt(-em * ea)**3 / ((ea - em) * (em + ea)**2)


def F_factor(ef, em, ea):
    return (ef - em) * (ef - ea) / ef


def first_order(d, ef, em, ea, k0):
    return k0 * d * C_factor(em, ea) * F_factor(ef, em, ea)


def film(d, ef):
    return [(d, ef, ef)]


def exact_shift(d, ef, em, ea, k0):
    return exact_index(em, ea, film(d, ef), k0) - bare_index(em, ea)


# Example inputs: rough typical values for LiF on silver in air
lam, lam2 = 633.0, 450.0
k0, k02 = 2 * np.pi / lam, 2 * np.pi / lam2
em, em2, ea = -18 + 0.5j, -7 + 0.2j, 1.0
ef, ef_porous, d = 1.93, 1.60, 2.0
prism_n, silver_d = 1.515, 50.0

# The layer solution against direct integration of the field equations
n_film = exact_index(em, ea, film(d, ef), k0)
start = np.array([1.0, csqrt(n_film**2 - em) / em], dtype=complex)
ode = solve_ivp(lambda z, y: [ef * y[1], (n_film**2 / ef - 1) * y[0]],
                (0, k0 * d), start, rtol=1e-11, atol=1e-13)
assert abs(ode.y[1, -1] / ode.y[0, -1] + csqrt(n_film**2 - ea) / ea) < 1e-8

# Slope, factorized bracket and quadratic remainder, in several media
for m, a, f in [(em, ea, ef), (em2, ea, 2.5), (-12 + 1j, 1.77, 2.2), (em, 1.77, 1.4)]:
    nb, s, h = bare_index(m, a), csqrt(-(m + a)), 1e-5

    def D(n):
        return csqrt(n**2 - m) / m + csqrt(n**2 - a) / a
    assert abs(D(nb)) < 1e-12
    slope = (D(nb + h) - D(nb - h)) / (2 * h)
    slope_formula = nb * s * (m**2 - a**2) / (m**2 * a**2)
    assert abs(slope / slope_formula - 1) < 1e-5
    bracket = nb**2 / f - 1 - f * (csqrt(nb**2 - a) / a)**2
    assert abs(bracket + F_factor(f, m, a) / s**2) < 1e-11
    err = [exact_shift(t, f, m, a, k0) - first_order(t, f, m, a, k0)
           for t in (0.2, 0.1)]
    assert abs(err[0] / err[1] - 4) < 0.2

# Uniaxial film: two separate moments enter
ep, ez = 2.2, 1.7
err = []
for t in (0.2, 0.1):
    moments = t * (ep - ea) - em * t * (1 - ea / ez)
    exact = exact_index(em, ea, [(t, ep, ez)], k0) - bare_index(em, ea)
    err.append(exact - k0 * C_factor(em, ea) * moments)
assert abs(err[0] / err[1] - 4) < 0.2

# Degeneracy in a lossless metal: equal d*F agrees to first order, so the exact
# difference is quadratic in d; equal optical path d*sqrt(eps_f) does not agree
mr = em.real
ratio_F = F_factor(ef, mr, ea) / F_factor(ef_porous, mr, ea)
ratio_path = np.sqrt(ef / ef_porous)


def pair_gap(t, ratio):
    return (exact_shift(t * ratio, ef_porous, mr, ea, k0)
            - exact_shift(t, ef, mr, ea, k0))


assert abs(pair_gap(0.2, ratio_F) / pair_gap(0.1, ratio_F) - 4) < 0.3
assert abs(pair_gap(0.2, ratio_path) / pair_gap(0.1, ratio_path) - 2) < 0.1
shifts = [exact_shift(d, e, mr, ea, k0).real for e in np.linspace(1.1, 6, 30)]
assert shifts[0] > 0 and np.all(np.diff(shifts) > 0)


# Lifting the degeneracy: two colours, or the loss of the metal
def reduced(t, e, m, k):
    return exact_shift(t, e, m, ea, k) / (k * C_factor(m, ea))


def invert_two_colours(M1, M2):
    p_perp = (M1 - M2) / (em2.real - em.real)
    p_par = M1 + em.real * p_perp
    e = p_par / p_perp
    return e, p_par / (e - ea)


e_rec, d_rec = invert_two_colours(reduced(0.01, ef, em, k0).real,
                                  reduced(0.01, ef, em2, k02).real)
assert abs(e_rec / ef - 1) < 0.01 and abs(d_rec / 0.01 - 1) < 0.02
M = reduced(0.001, ef, em, k0)
p_perp = -M.imag / em.imag
p_par = M.real + em.real * p_perp
assert abs(p_par / p_perp / ef - 1) < 0.03

# Worked example
nb = bare_index(em, ea)
dn1 = first_order(d, ef, em, ea, k0)
dnx = exact_shift(d, ef, em, ea, k0)
C = C_factor(em, ea)
F = F_factor(ef, em, ea)
d_por = d * (C * F).real / (C * F_factor(ef_porous, em, ea)).real
dn1_por = first_order(d_por, ef_porous, em, ea, k0)
dnx_por = exact_shift(d_por, ef_porous, em, ea, k0)
solid = ((ef_porous - 1) / (ef_porous + 2)) / ((ef - 1) / (ef + 2))
dn_2 = exact_shift(d, ef, em2, ea, k02).real
dn_2por = exact_shift(d_por, ef_porous, em2, ea, k02).real
M1, M2 = reduced(d, ef, em, k0).real, reduced(d, ef, em2, k02).real
e_two, d_two = invert_two_colours(M1, M2)
I1 = d * F.real
I2 = d * F_factor(ef, em2, ea).real
e_noise, d_noise = invert_two_colours(I1, 1.01 * I2)


def dip_angle(layers):
    def reflectance(theta):
        n = prism_n * np.sin(theta)
        stack = [(silver_d, em, em)] + layers
        down = [(-t, p, q) for t, p, q in reversed(stack)]
        H, U = propagate(n, 1.0, -csqrt(n**2 - ea) / ea, down, k0)
        Y, g = U / H, 1j * csqrt(prism_n**2 - n**2) / prism_n**2
        return abs((g - Y) / (g + Y))**2
    return minimize_scalar(reflectance, bounds=np.radians([42.0, 44.5]),
                           method="bounded", options={"xatol": 1e-10}).x


theta = np.arcsin(nb.real / prism_n)
dtheta1 = np.degrees(dn1.real / (prism_n * np.cos(theta)))
theta_bare = dip_angle([])
dtheta_dip = np.degrees(dip_angle(film(d, ef)) - theta_bare)
# The allowance covers second order in d and loading of the mode by the prism
assert abs(dtheta_dip / dtheta1 - 1) < 0.15

# Sizes of neglected effects, relative to the exact shift of the model
def percent(x):
    return 100 * (x.real / dnx.real - 1)


loaded = (exact_index(em, ea, film(d, ef), k0, prism_n**2, silver_d)
          - exact_index(em, ea, [], k0, prism_n**2, silver_d))
density = 5.9e28  # rough conduction-electron density of silver, 1/m^3
v_fermi = const.hbar * (3 * np.pi**2 * density)**(1 / 3) / const.m_e
w_plasma = np.sqrt(density * const.e**2 / (const.epsilon_0 * const.m_e))
screen = np.sqrt(0.6) * v_fermi / w_plasma * 1e9
# Sensitivity to an assumed move of the normal-field boundary into the film by
# this length. It is not the size of hydrodynamic screening: with a hard wall most
# of that effect cancels against the bare reference
nonlocal_shift = (exact_index(em, ea, [(screen, ef, em), (d - screen, ef, ef)], k0)
                  - exact_index(em, ea, [(screen, ea, em)], k0))
water_d, water_eps = 0.3, 1.77
wet = exact_index(em, ea, film(d, ef) + film(water_d, water_eps), k0) - nb
other_silver = exact_shift(d, ef, em - 1, ea, k0)
disp = exact_shift(d, ef + 0.02, em2, ea, k02).real

print(f"wavelengths: {lam:.0f} and {lam2:.0f} nm; k0 at first: {k0*1e3:.4f} 1/um")
print(f"silver permittivity (rough): {em:.1f} and {em2:.1f}; air: {ea:.1f}")
print(f"dense LiF permittivity (rough): {ef:.2f}; thickness: {d:.2f} nm")
print(f"bare mode index k/k0: {nb.real:.5f} + {nb.imag:.6f} i")
print(f"bare wavevector, real part: {k0*nb.real*1e3:.4f} 1/um")
print(f"C: {C.real:.6f} {C.imag:+.6f} i")
print(f"F: {F.real:.4f} {F.imag:+.4f} i")
print(f"first-order index shift: {dn1.real:.6f} {dn1.imag:+.7f} i")
print(f"exact index shift: {dnx.real:.6f} {dnx.imag:+.7f} i")
print(f"first-order wavevector shift, real: {k0*dn1.real*1e3:.5f} 1/um")
print(f"exact wavevector shift, real: {k0*dnx.real*1e3:.5f} 1/um")
print(f"exact over first-order shift, minus 1: {100*(dnx.real/dn1.real-1):.2f} %")
print(f"ratio 2 k |dk|/|kappa_a|^2 (sizes one second-order term only): {abs(2*nb*dn1/(nb**2-ea)):.4f}")
share = -em.real / (ef - em.real)
print(f"share of normal-field moment in F, lossless: {100*share:.1f} %")
print(f"prism index: {prism_n:.3f}; silver thickness: {silver_d:.0f} nm")
print(f"mode-matching angle, bare: {np.degrees(theta):.3f} deg")
print(f"reflectance-dip angle, bare: {np.degrees(theta_bare):.3f} deg")
print(f"first-order angular shift: {dtheta1:.4f} deg")
print(f"reflectance-dip angular shift: {dtheta_dip:.4f} deg")
print(f"porous LiF permittivity (chosen): {ef_porous:.2f}")
print(f"porous thickness with same first-order real shift: {d_por:.4f} nm")
print(f"solid fraction of porous film (Lorentz-Lorenz): {solid:.4f}")
print(f"solid-equivalent thickness of porous film: {solid*d_por:.4f} nm")
print(f"porous film exact index shift, real: {dnx_por.real:.6f}")
print(f"porous/dense exact shift minus 1, 633 nm: {100*(dnx_por.real/dnx.real-1):.3f} %")
print(f"porous/dense exact shift minus 1, 450 nm: {100*(dn_2por/dn_2-1):.3f} %")
print(f"porous minus dense first-order imaginary index: {(dn1_por-dn1).imag:.2e}")
print(f"two-colour first-order inversion of exact shifts: eps {e_two:.3f}, d {d_two:.3f} nm")
print(f"ideal first-order data, 450 nm shift +1 %: eps {e_noise:.3f}, d {d_noise:.3f} nm")
print(f"prism loading changes coating shift by: {percent(loaded):.2f} %")
print(f"silver screening length (hydrodynamic estimate): {screen:.4f} nm")
print(f"assumed move of normal-field boundary into film by that length changes shift by: {percent(nonlocal_shift):.2f} %")
print(f"water layer {water_d:.1f} nm, eps {water_eps:.2f}, changes shift by: {percent(wet):.2f} %")
print(f"silver permittivity lower by 1 changes shift by: {percent(other_silver):.2f} %")
print(f"LiF permittivity +0.02 at 450 nm changes that shift by: {100*(disp/dn_2-1):.2f} %")
print("done: every assertion held")
```

Output:

```
wavelengths: 633 and 450 nm; k0 at first: 9.9260 1/um
silver permittivity (rough): -18.0+0.5j and -7.0+0.2j; air: 1.0
dense LiF permittivity (rough): 1.93; thickness: 2.00 nm
bare mode index k/k0: 1.02897 + 0.000840 i
bare wavevector, real part: 10.2136 1/um
C: 0.013886 +0.000604 i
F: 9.6036 -0.2409 i
first-order index shift: 0.002650 +0.0000487 i
exact index shift: 0.002720 +0.0000495 i
first-order wavevector shift, real: 0.02631 1/um
exact wavevector shift, real: 0.02700 1/um
exact over first-order shift, minus 1: 2.65 %
ratio 2 k |dk|/|kappa_a|^2 (sizes one second-order term only): 0.0928
share of normal-field moment in F, lossless: 90.3 %
prism index: 1.515; silver thickness: 50 nm
mode-matching angle, bare: 42.780 deg
reflectance-dip angle, bare: 42.832 deg
first-order angular shift: 0.1366 deg
reflectance-dip angular shift: 0.1433 deg
porous LiF permittivity (chosen): 1.60
porous thickness with same first-order real shift: 2.6132 nm
solid fraction of porous film (Lorentz-Lorenz): 0.7043
solid-equivalent thickness of porous film: 1.8405 nm
porous film exact index shift, real: 0.002714
porous/dense exact shift minus 1, 633 nm: -0.222 %
porous/dense exact shift minus 1, 450 nm: -2.639 %
porous minus dense first-order imaginary index: -1.12e-06
two-colour first-order inversion of exact shifts: eps 2.037, d 1.933 nm
ideal first-order data, 450 nm shift +1 %: eps 2.093, d 1.830 nm
prism loading changes coating shift by: 1.55 %
silver screening length (hydrodynamic estimate): 0.0788 nm
assumed move of normal-field boundary into film by that length changes shift by: -3.21 %
water layer 0.3 nm, eps 1.77, changes shift by: 13.82 %
silver permittivity lower by 1 changes shift by: -3.45 %
LiF permittivity +0.02 at 450 nm changes that shift by: 1.40 %
done: every assertion held
```
